# Etching silica by bifluoride attack on adsorbed HF: rate and order, part 1

(Sections cited here and not found follow in the second part.)

## Part I. The surface: coverage, velocity and order

### The decision

An etch calculation often starts from one measured rate and needs the rate in another bath. Suppose the first bath contains 0.2 mol/L of molecular HF and the second 3 mol/L, with the bifluoride ion \(\mathrm{HF_2^-}\) held at 0.2 mol/L in both. Which exponent should carry the HF concentration from one bath to the other?

The choice matters. With the adsorption and attack constants used below, and in the limit of fast desorption, the first bath etches at 9.07 nm/min. An exponent of one multiplies this by 15 and gives 136 nm/min. The local exponent of the first bath, \(5/6=0.833\), gives a factor \(15^{5/6}=9.55\) and a rate of 87 nm/min. The model itself gives 41 nm/min, and its rate at full surface coverage is 54 nm/min. Both power laws therefore predict a rate that the surface in this model cannot reach. The cause is the filling of adsorption sites, which makes the exponent fall as HF is added.

A second decision comes before the choice of exponent: what is held fixed while HF is added? Bifluoride forms from HF, so its concentration usually changes too. Part I treats the surface with the two concentrations as independent variables. Part II lets the solution connect them.

### What the model assumes

Let \(h\) be the concentration of molecular HF and \(b\) that of bifluoride, both next to the surface and in mol/L. The oxide exposes \(N_s\) silicon sites per unit area. Each is either bare or occupied by one adsorbed HF molecule. Three events change a site:

- A bare site adsorbs HF at the rate \(k_a h\).
- An occupied site loses its HF at the rate \(k_d\).
- An occupied site is attacked by bifluoride at the rate \(kb\).

Here \(k_a\) and \(k\) have the unit L/(mol s), and \(k_d\) has the unit 1/s. All three products are rates per site.

The attack commits one silicon atom to dissolve. The later steps, which break the remaining bonds and supply the rest of the fluorine, are assumed to be fast. The departing silicon exposes one new site, which starts bare, so the number of sites is conserved. The sites are equivalent, and none responds to the state of its neighbours. Bare sites are not attacked.

This is a proposed mechanism, and its rate law can be compared with data. Agreement of the rate law alone would not prove the mechanism, as Part II shows with a specific rival.

### The site balance

Let \(p(t)\) be the probability that a given site is occupied. It rises when a bare site adsorbs HF. It falls by desorption and also by attack, because attack replaces an occupied site by a new bare one. Hence

\[
\frac{dp}{dt}=k_a h(1-p)-k_d p-kb\,p .
\]

No average over neighbours has been taken. The equation closes because the three rates of a site do not depend on other sites. If attack were faster beside a vacancy, the joint probabilities of neighbouring sites would enter, and this equation would no longer suffice.

Collect the terms in \(p\) and define

\[
D=k_a h+k_d+kb,\qquad \frac{dp}{dt}=k_a h-Dp .
\]

For a surface that is bare at \(t=0\), the solution is

\[
p(t)=\theta\left(1-e^{-Dt}\right),\qquad \theta=\frac{k_a h}{D}.
\]

Differentiation confirms it: the left side is \(\theta D e^{-Dt}=k_a h\,e^{-Dt}\), and the right side is \(k_a h-k_a h(1-e^{-Dt})\), which is the same.

The steady coverage is therefore \(\theta\), reached in a time of order \(1/D\). Divide numerator and denominator by \(k_d\), and define the adsorption constant \(K\) and the ratio \(\kappa\) of attack to desorption:

\[
K=\frac{k_a}{k_d},\qquad \kappa=\frac{kb}{k_d},\qquad
\theta=\frac{Kh}{1+Kh+\kappa}.
\]

The steady number of removals per site and second, called the turnover, is

\[
R=kb\,\theta=\frac{kb\,k_a h}{k_a h+k_d+kb}.
\]

Its limits show which event controls the etch. For very large \(h\), all sites are filled and \(R\to kb\): each site waits for bifluoride. For very large \(b\), \(R\to k_a h\): each site waits for HF, and each adsorbed molecule is attacked before it can leave.

### The same rate from waiting times

A second derivation follows one column of silicon atoms. A bare site waits on average \(1/(k_a h)\) for HF. The occupied state then lasts on average \(1/(k_d+kb)\), because two competing events can end it. It ends in attack with probability

\[
q_a=\frac{kb}{k_d+kb}.
\]

Otherwise the site is bare again and the cycle repeats. The mean number of cycles per removal is \(1/q_a\). The mean time per removal is thus

\[
\bar t=\frac{k_d+kb}{kb}\left(\frac{1}{k_a h}+\frac{1}{k_d+kb}\right)
=\frac{k_d+kb+k_a h}{kb\,k_a h}.
\]

This is \(1/R\), as it must be.

For numbers, take \(K=1\) L/mol, \(k=20\) L/(mol s), \(k_d=15\) 1/s, \(h=1\) mol/L and \(b=0.2\) mol/L. Then \(k_a h=15\) 1/s and \(kb=4\) 1/s. A removal needs \(19/4=4.75\) adsorption cycles on average, each lasting \(1/15+1/19=0.119\) s, and so takes 0.567 s. The steady state is reached in about \(1/D=1/34=0.029\) s, which is negligible in an etch lasting minutes.

### From turnover to velocity

In a time \(dt\), an area \(A\) loses \(N_sAR\,dt\) silicon atoms. Each takes with it the oxide volume \(\Omega\) that belongs to one silicon. The volume lost is \(\Omega N_sAR\,dt\), and division by \(A\,dt\) gives the velocity of the surface:

\[
v=\Omega N_s R,\qquad \Omega=\frac{M}{\rho N_A},
\]

where \(M\) is the molar mass of \(\mathrm{SiO_2}\), \(\rho\) the oxide density and \(N_A\) the Avogadro constant. With \(M=60.084\) g/mol and a rough density of 2.2 g/cm³, \(\Omega=0.04535\) nm³. With a rough site density of 5 per nm², one removal per site lowers the surface by

\[
\Omega N_s=0.04535\times 5.0=0.2268\ \text{nm}.
\]

In the example above, \(v=0.2268\times 60/0.567=24.0\) nm/min. A random simulation of 200 columns, each losing 1000 silicon atoms, used the same rates and drew every waiting time separately. It gave 24.06 nm/min against 24.01 nm/min from the formula. The simulation has the rule that each new site starts bare built into it, so the agreement confirms the mean time per removal under that rule, not the rule itself.

If the surface roughens, \(N_s\) counted per unit of flat area can grow, and the velocity then drifts at constant bath composition. The model leaves this out.

### The two local orders

The local order in a concentration is the logarithmic slope of the rate. Write

\[
\ln R=\ln k+\ln b+\ln k_a+\ln h-\ln D .
\]

At fixed \(b\), the derivative of \(D\) with respect to \(\ln h\) is \(k_a h\). Therefore

\[
\left(\frac{\partial\ln R}{\partial\ln h}\right)_b
=1-\frac{k_a h}{D}=1-\theta .
\]

At fixed \(h\), the derivative of \(D\) with respect to \(\ln b\) is \(kb\). Therefore

\[
\left(\frac{\partial\ln R}{\partial\ln b}\right)_h
=1-\chi,\qquad
\chi=\frac{kb}{D}=\frac{\kappa}{1+Kh+\kappa}.
\]

The first result has a simple meaning. More HF in solution speeds up adsorption on bare sites, and the bare fraction is \(1-\theta\). A site that is already occupied gains nothing. The result holds for any speed of attack, provided that \(\theta\) is the actual steady coverage.

The second result says that bifluoride partly defeats itself: by attacking, it removes the adsorbed HF that it needs. The two orders add up to

\[
(1-\theta)+(1-\chi)=1+\frac{k_d}{D},
\]

because \(\theta+\chi+k_d/D=1\).

In the example, \(\theta=15/34=0.4412\) and \(\chi=4/34=0.1176\), so the orders should be 0.5588 and 0.8824. They were tested on a lattice of five sites. The stationary probabilities of all 32 configurations were found from the elementary rates, and the orders were taken by finite differences of the resulting removal rate. They came out as 0.5588 and 0.8824.

### When the coverage is Langmuir's

Langmuir's coverage describes adsorption in equilibrium. Here it appears when desorption is much faster than attack, \(\kappa\to0\):

\[
\theta_L=\frac{Kh}{1+Kh},\qquad
v=\Omega N_s\,kb\,\frac{Kh}{1+Kh}.
\]

The error made by using \(\theta_L\) at finite \(\kappa\) follows from the ratio of the coverages:

\[
\frac{\theta}{\theta_L}=\frac{1+Kh}{1+Kh+\kappa}=1-\chi .
\]

The actual coverage is lower than Langmuir's by the fraction \(\chi\). To keep this fraction at or below a chosen \(\varepsilon\), require \(\kappa\le\varepsilon(1+Kh+\kappa)\). Moving the \(\kappa\) on the right to the left gives \(\kappa(1-\varepsilon)\le\varepsilon(1+Kh)\), or

\[
k_d\ \ge\ kb\,\frac{1-\varepsilon}{\varepsilon(1+Kh)} .
\]

At fixed \(b\), the demand is strongest at the lowest \(h\). For \(h=0.2\) mol/L, \(kb=4\) 1/s and \(\varepsilon=0.05\), the least value is \(4\times0.95/(0.05\times1.2)=63.3\) 1/s. Equilibrium adsorption is thus a statement about relative speeds. It can fail when \(b\) is raised, even though \(K\) is unchanged.

### What a reciprocal plot measures

Invert the turnover and separate the part that does not depend on \(h\):

\[
\frac1R=\frac{k_a h+k_d+kb}{kb\,k_a h}
=\frac{1}{kb}+\frac{k_d+kb}{kb\,k_a}\,\frac1h .
\]

At fixed \(b\), a plot of \(1/R\) against \(1/h\) is a straight line for any \(\kappa\). Its intercept divided by its slope is

\[
K_{\rm plot}=\frac{k_a}{k_d+kb}=\frac{K}{1+\kappa}.
\]

A straight line therefore does not show that adsorption is in equilibrium. With \(k_d=15\) 1/s, \(\kappa=4/15=0.267\) and the plot gives 0.79 L/mol, although \(K\) is 1 L/mol.

Repeating the series at several bifluoride concentrations separates the two cases, because

\[
\frac{1}{K_{\rm plot}}=\frac{k_d+kb}{k_a}=\frac1K+\frac{k}{k_a}\,b .
\]

Within this model, \(1/K_{\rm plot}\) is linear in \(b\). The extrapolation to \(b=0\) gives \(1/K\). The term \((k/k_a)b\) divided by \(1/K\) is \(\kappa\), so desorption is fast on the scale of attack if this term is small compared with \(1/K\). If adsorption is so strong that \(1/K\) itself cannot be resolved, the plot does not decide the question.

### The order over a finite range

An experiment compares rates at separated concentrations, so it finds a mean order. In the Langmuir limit and at fixed \(b\),

\[
\frac{R_2}{R_1}=\frac{h_2}{h_1}\,\frac{1+Kh_1}{1+Kh_2}.
\]

Take logarithms and divide by \(\ln(h_2/h_1)\):

\[
\bar n=1-\frac{\ln[(1+Kh_2)/(1+Kh_1)]}{\ln(h_2/h_1)} .
\]

This is the average of \(1-\theta_L\) over \(\ln h\), since \(\int\theta_L\,d\ln h=\int K\,dh/(1+Kh)=\ln(1+Kh)\). The local order is close to one for \(Kh\ll1\), equals one half at \(h=1/K\), and tends to zero for \(Kh\gg1\). A fitted exponent therefore belongs to the range over which it was fitted. It is not a constant of the mechanism.

## Part II. The bath: composition, paths and corrections

### Symbols and results carried over

The concentrations of molecular HF and bifluoride are \(h\) and \(b\). The adsorption constant is \(K\), the attack constant is \(k\), and \(R\) is the number of removals per site and second. From here on, desorption is fast compared with attack unless stated otherwise, so that

\[
\theta=\frac{Kh}{1+Kh},\qquad R=kb\theta,\qquad v=\Omega N_sR .
\]

At fixed \(b\), the order in \(h\) is \(1-\theta\). At fixed \(h\), the order in \(b\) is one. For finite desorption speed the latter becomes \(1-\chi\), where \(\chi\) is the excess of Langmuir's coverage over the actual coverage, divided by Langmuir's coverage.

### The order depends on the path

In solution, \(h\) and \(b\) are connected by two equilibria:

\[
K_1=\frac{[\mathrm{H^+}][\mathrm{F^-}]}{h},\qquad
K_2=\frac{b}{h[\mathrm{F^-}]} .
\]

Activities are replaced by concentrations for now. The rough values used are \(K_1=7.0\times10^{-4}\) mol/L and \(K_2=4.0\) L/mol. Write \(f=[\mathrm{F^-}]\) and \(H=[\mathrm{H^+}]\).

A series of baths traces a path along which \(b\) is some function of \(h\). Let \(s=d\ln b/d\ln h\) along it. The chain rule applied to \(\ln R(h,b)\) gives

\[
n_{\rm path}=(1-\theta)+s .
\]

If the surface were far from saturation everywhere, the rate law would be \(kbKh\), with the order \(1+s\) on the same path. Saturation therefore lowers the order by \(\theta\), whatever the path. It does not follow that the order is below one, because \(s\) may be large. For finite desorption speed, the chain rule gives \((1-\theta)+(1-\chi)s\).

Two paths follow at once:

- At fixed free fluoride, \(b=K_2fh\), so \(s=1\) and \(n=2-\theta\).
- At fixed pH, \(f=K_1h/H\) and \(b=K_1K_2h^2/H\), so \(s=2\) and \(n=3-\theta\).

We have found that the order in HF is \(1-\theta\) at fixed bifluoride, and that it becomes \(2-\theta\) at fixed free fluoride and \(3-\theta\) at fixed pH. What remains is to treat baths with a fixed amount of ammonium fluoride, to design a series that holds bifluoride constant, and to estimate the effects left out of the model.
